# Madelung sums for rock salt and point-charge embedding of clusters

## Problem

In rock salt (NaCl) the ions occupy a simple cubic grid of spacing $d$, with charges that alternate in sign. Treat them as point charges $\pm e$, put an ion at the origin, and measure charges relative to it:

$$q_{ijk}=(-1)^{i+j+k},\qquad r=\sqrt{i^2+j^2+k^2}.$$

Lengths are in units of $d$, and potentials in units of $e/(4\pi\varepsilon_0 d)$. For a finite region around the origin define

$$S=-\sum{}'\frac{q_{ijk}}{r},$$

where the prime omits the origin. The potential at a central cation is then $-S$, and at a central anion, where all charges are reversed, it is $+S$.

1. Does $S$ converge for growing spheres of whole ions?
2. Does it converge for cubes $|i|,|j|,|k|\le L$ of whole ions, and for Evjen cubes, in which charges on faces, edges and corners have weights $\tfrac12,\tfrac14,\tfrac18$? What are the limits?
3. How fast do the two cube sums approach their limits?
4. A small cluster is treated quantum mechanically and the rest of the crystal is replaced by point charges. How should the charges be chosen? Apply the answer to a Cl⁻ ion with $d=2.80$ Å, a round value.

## Hints

**For 1.** All ions at one distance have the same sign. Compare the size of a shell's contribution with the number of ions in a large sphere.

**For 2.** Write $1/r$ as an integral over $e^{-r^2u^2}$. The sum over a cube then becomes the third power of a one-dimensional sum.

**For 3.** A finite line is a complete line minus its two tails. A complete alternating line has almost no effect far away.

**For 4.** Divide the array into identical cells and ask which multipole moments of a cell can be felt after summing over many distant cells.

## Solution

### 1. Spheres

An integer and its square have the same parity, so $i+j+k$ has the parity of $n=i^2+j^2+k^2$. The shell $r^2=n$ holds $r_3(n)$ ions of sign $(-1)^n$, and

$$S(R)=-\sum_{n\le R^2}(-1)^n\frac{r_3(n)}{\sqrt n}=6-\frac{12}{\sqrt2}+\frac{8}{\sqrt3}-\frac{6}{2}+\dots$$

A convergent series has terms that tend to zero. Suppose this were so here. For any $\epsilon>0$ we would have $r_3(n)\le\epsilon\sqrt n$ beyond some $n_0$, and the number of ions with $r^2\le N$ would be at most a constant plus $\epsilon N^{3/2}$. But there is one ion per unit volume, so this number grows as $\tfrac{4\pi}{3}N^{3/2}$. Choosing $\epsilon<4\pi/3$ gives a contradiction. The sphere sum does not converge.

The typical size of a term follows from the same count:

$$\sum_{n\le R^2}\frac{r_3(n)}{\sqrt n}\approx\int_0^R\frac{4\pi r^2}{r}\,dr=2\pi R^2 .$$

Divided by the $R^2$ values of $n$, this is a mean of $2\pi=6.283$; the computed mean up to $R=60$ is 6.279. Between $R=50$ and $R=60$ the sum wanders from $-16.7$ to $22.0$.

The scatter comes mainly from the net charge $Q$ of the sphere, central ion included. Spreading a charge $-Q$ over the surface adds $-Q/R$ to the central potential and hence $+Q/R$ to $S$. At $R=4$, where $Q=25$,

$$-4.509+\frac{25}{4}=1.741 .$$

For $R=50$ to $60$ this correction lowers the rms deviation from the limit found below from 6.97 to 0.009. That is numerical evidence about the cause, not a proof that the corrected sum converges.

### 2. Cubes

The Gaussian integral $\int_0^\infty e^{-r^2u^2}du=\sqrt\pi/(2r)$ gives

$$\frac1r=\frac{2}{\sqrt\pi}\int_0^\infty e^{-r^2u^2}\,du .$$

Since $e^{-r^2u^2}$ and $q_{ijk}$ are both products of three one-dimensional factors, the sum over the whole cube is $P_L^3$, where

$$P_L(u)=\sum_{i=-L}^{L}(-1)^ie^{-i^2u^2}.$$

The origin contributes 1 to $P_L^3$ and must be removed. With the minus sign in $S$,

$$S_L=\frac{2}{\sqrt\pi}\int_0^\infty\left[1-P_L(u)^3\right]du .$$

To take $L\to\infty$ under the integral we need a bound independent of $L$. Write

$$P_L=1-2\left(e^{-u^2}-e^{-4u^2}+\dots\pm e^{-L^2u^2}\right).$$

The terms in the bracket decrease and alternate, so the bracket lies between 0 and $e^{-u^2}$. Therefore $0\le1-P_L\le2e^{-u^2}$, which also gives $|P_L|\le1$. It follows that

$$0\le1-P_L^3=(1-P_L)(1+P_L+P_L^2)\le6e^{-u^2}.$$

The right side has a finite integral. By dominated convergence the limit exists:

$$M=\frac{2}{\sqrt\pi}\int_0^\infty\left[1-\theta(u)^3\right]du,\qquad \theta(u)=\sum_{i=-\infty}^{\infty}(-1)^ie^{-i^2u^2}.$$

Numerical integration gives $M=1.747565$, the Madelung constant.

In an Evjen cube each line has half weight at its ends. Its one-dimensional sum is $P_L-(-1)^Le^{-L^2u^2}=\tfrac12(P_L+P_{L-1})$. This mean obeys the same bounds and has the same limit $\theta$, so Evjen cubes also converge to $M$.

The smallest cubes can be checked by hand:

$$\text{whole: }6-\frac{12}{\sqrt2}+\frac{8}{\sqrt3}=2.134,\qquad
\text{Evjen: }\frac62-\frac{12}{4\sqrt2}+\frac{8}{8\sqrt3}=1.456 .$$

| $L$ | whole cube | Evjen cube |
|---|---|---|
| 2 | 1.51665 | 1.75177 |
| 4 | 1.61927 | 1.74772 |
| 10 | 1.69258 | 1.747569 |
| 40 | 1.73331 | 1.747565 |

The charge of a line of whole ions is $(-1)^L$, so a whole cube has charge $(-1)^{3L}=(-1)^L$ and is never neutral. Its sum converges nevertheless, because a charge of fixed size moves outward as $L$ grows. Halving the end charges of a line removes $(-1)^L$ in total, so the Evjen line, and with it the Evjen cube, is neutral.

### 3. Rates of convergence

Let $T$ be the tails that must be subtracted from the complete line, so that the finite line is $\theta-T$. Then

$$1-(\theta-T)^3=1-\theta^3+3\theta^2T-3\theta T^2+T^3 .$$

Each term with a factor $\theta$ contains complete alternating lines at a distance $\rho\ge L$ from the origin. Poisson summation, with $(-1)^n=\cos\pi n$ at site $n$, turns the line sum into

$$\theta(u)=\frac{\sqrt\pi}{u}\sum_{m=-\infty}^{\infty}e^{-\kappa_m^2/4u^2},\qquad \kappa_m=(2m+1)\pi .$$

The potential of such a line has the additional factor $e^{-\rho^2u^2}$ under the integral. Because $\rho^2u^2+\kappa^2/4u^2\ge|\kappa|\rho$, the combined exponential never exceeds $e^{-\pi\rho}$. These terms are exponentially small, and $T^3$ remains: the charges in the eight corner octants outside the cube. Hence

$$S_L-M\approx\sum_{\text{8 octants}}\frac{q}{r}.$$

**Whole cubes.** We need $F(x)=f(x)-f(x+1)+f(x+2)-\dots$ for a slowly varying $f$. By construction $F(x)+F(x+1)=f(x)$. Expanding the left side about its midpoint gives $2F(x+\tfrac12)+\tfrac14F''(x+\tfrac12)+\dots$, and solving for $F$ gives

$$F(x)\approx\tfrac12\left[f-\tfrac18f''\right]_{x-1/2}.$$

The tail starts at $L+1$ with sign $(-1)^{L+1}$, so the function is evaluated at $L+\tfrac12$. In three dimensions the second-derivative corrections add up to $-\tfrac18\nabla^2(1/r)$, which is zero away from $r=0$. Each octant gives $\tfrac18(-1)^{3(L+1)}$ times $1/r$ at the point $(L+\tfrac12)(1,1,1)$. The eight together give

$$S_L\approx M-\frac{(-1)^L}{\sqrt3\,(L+\frac12)} .$$

The correction is minus the potential of the cube's net charge $(-1)^L$ placed at the distance $\sqrt3\,(L+\tfrac12)$; the minus sign is the one in the definition of $S$. At $L=10$ the formula gives $1.747565-0.054986=1.692579$, equal to the direct sum to all printed digits.

**Evjen cubes.** The tail now starts at $L$ with half weight. From the formula for $F$,

$$\tfrac12f(L)-f(L+1)+\dots=F(L)-\tfrac12f(L)\approx\tfrac12f(L-\tfrac12)-\tfrac12f(L)\approx-\tfrac14f'(L).$$

Three such factors give $-\tfrac1{64}(-1)^{3L}\,\partial_x\partial_y\partial_z(1/r)$ at $(L,L,L)$. Differentiating in turn,

$$\partial_x\frac1r=-\frac{x}{r^3},\qquad \partial_y\partial_x\frac1r=\frac{3xy}{r^5},\qquad \partial_z\partial_y\partial_x\frac1r=-\frac{15xyz}{r^7}.$$

With $r=\sqrt3L$ we have $r^7=27\sqrt3\,L^7$. The eight octants contribute equally by symmetry:

$$S_L-M\approx(-1)^L\,\frac{8\cdot15}{64\cdot27\sqrt3\,L^4}=(-1)^L\frac{5}{72\sqrt3\,L^4}\approx(-1)^L\frac{0.0401}{L^4}.$$

The direct sum at $L=10$ gives the same coefficient, 0.0401.

The difference in cost is large. The Evjen cube with $L=4$, a grid of 729 sites, has an error of $1.57\times10^{-4}$. For whole cubes the error formula requires $L\approx1/(\sqrt3\times1.57\times10^{-4})\approx3700$ to do as well.

### 4. The embedding rule

**What a distant cell contributes.** Build the array from cells that are identical, or identical up to the sign of their charges. At distance $s$, the potential of a cell's charge falls as $1/s$, of its dipole as $1/s^2$, of its quadrupole as $1/s^3$ and of its octupole as $1/s^4$. The number of cells between $s$ and $s+ds$ grows as $s^2ds$. If the octupole is the first nonzero moment, the sum of absolute values behaves as $\int s^2\,ds/s^4$ and converges. The result then depends neither on the order of summation nor on the outer shape.

An Evjen cube is a stack of unit cubelets with charges $\pm\tfrac18$ at their corners. An interior ion is shared by eight cubelets, a face ion by four, an edge ion by two and a corner ion by one, which reproduces the weights. Measured from the cubelet's centre, the corners are at $(\pm\tfrac12,\pm\tfrac12,\pm\tfrac12)$, and the charge changes sign whenever one coordinate does. The moments $\sum q$, $\sum qx_a$ and $\sum qx_ax_b$ leave at least one coordinate absent or squared, and summing over the sign of that coordinate gives zero. The first nonzero moment is the octupole.

So a sphere should work if it is made of cubelets instead of whole ions. At $R=20$ it gives 1.74751, whereas the sphere of whole ions gives $-3.87$. The treatment of the boundary matters here, not roundness.

**The zero of potential.** The trace $\sum qr^2$ produces no field outside a cell, but it shifts the potential inside the array. To see this, integrate the potential of a unit charge at distance $a$ from the centre over a large ball of radius $R$. Shells with $r<a$ contribute $4\pi r^2/a$, and shells with $r>a$ contribute $4\pi r$:

$$\int_0^a\frac{4\pi r^2}{a}dr+\int_a^R4\pi r\,dr=\frac{4\pi a^2}{3}+2\pi(R^2-a^2)=2\pi R^2-\frac{2\pi a^2}{3}.$$

For a neutral cell the $R^2$ terms cancel. Suppose the cell also has no dipole or quadrupole. Adding the potentials of all cells within one cell of volume $v$ is the same as integrating one cell's potential over all space, so the mean potential in the array is

$$\bar\phi=-\frac{2\pi}{3v}\sum qr^2 .$$

Two such arrays with the same interior ions differ by a potential that is periodic and has no sources in the interior. Such a potential is constant, and the constant is the difference of the two means. Neighbouring cubelets have opposite charges, so the cubelets form two interpenetrating arrays of identical cells. Each of these has $\sum qr^2=0$ and contributes nothing to the mean, so $\bar\phi=0$ for the whole array.

**Rule.** Build the complete array, cluster sites included, from cells whose charge, dipole and all second moments vanish. Once a cell is chosen, the fractional charges at the boundary follow from it. Then delete the sites that the cluster occupies. The remaining charges must add up to minus the formal charge of the cluster: $+1$ for a single Cl⁻, not zero. Leave a margin between cluster and boundary, and enlarge the array until the result is stable.

The margin can be judged from the potential at sites up to $2d$ from the centre along each axis. The largest error there is 7.0 mV for an Evjen cube with $L=4$, and 0.19 mV with $L=6$.

The weights alone do not guarantee the moments in another crystal. In the CsCl structure, a cube of edge $a$ with charge $+1$ at its centre and $-\tfrac18$ at its corners is neutral, but has $\sum qr^2=-\tfrac34a^2$.

**A chloride ion.** For $d=2.80$ Å the unit $e/(4\pi\varepsilon_0d)$ is 5.143 V, and the ideal potential at an anion is $1.74756\times5.1427=8.987$ V. An electron has energy $-e\phi$, so a change $\Delta\phi$ that is uniform over the ion moves every level by $-e\Delta\phi$. The table gives the 3p level from restricted Hartree–Fock in the 6-31G basis, for arrays of half-width $4d$. Total charge includes the ion.

| array | charge ($e$) | $\phi$ (V) | 3p (eV) |
|---|---|---|---|
| Evjen cube | 0 | 8.988 | −12.363 |
| whole cube | −1 | 8.327 | −11.702 |
| whole sphere | −25 | −23.187 | 19.812 |

From Evjen to whole cube the predicted change is $8.988-8.327=0.661$ eV, and from Evjen cube to sphere $8.988+23.187=32.175$ eV. The Hartree–Fock levels move by these amounts. In the sphere the 3p level is positive: the electron would have a lower energy far outside the array, but the compact basis functions used here cannot describe its escape.

The 3s and 3p levels shift equally for a reason, although the potential difference is not exactly uniform. The arrays differ only in charges at least $4d$ away. Inside that distance the difference between two of their potentials has no sources. A source-free potential of cubic symmetry consists of a constant and angular terms of order four and higher, which products of s and p functions do not feel. Accordingly the 3s–3p gap, 15.776 eV in this basis (15.83 to 15.84 eV in bases with diffuse functions), is the same in all the arrays to within 1 meV. This gap between levels of the central ion therefore cannot reveal the fault, while an ionization energy estimated as minus the orbital energy carries it in full.

The free ion's 3p level in this basis is −3.384 eV, so the Evjen array lowers it by 8.979 eV. The 0.009 eV missing from 8.988 eV has two parts. The electron cloud reaches beyond the nearest neighbours, where the spherical average of the potential is no longer constant; with the free-ion orbitals held fixed this gives 0.003 eV. The rest comes from the self-consistent relaxation of the orbitals in that potential. The amount is this small only because the basis is compact: with diffuse functions (6-31+G* to aug-cc-pVQZ) it is 0.19 to 0.30 eV, of which about 0.04 eV is the fixed-orbital part. The calculation omits electron correlation, lattice polarization and the Pauli repulsion of neighbouring ions, and its basis has no diffuse functions. The absolute levels are therefore not converged. With diffuse functions the free-ion 3p level moves by 0.7 eV to −4.09 eV. The level in the Evjen cube moves by 0.4 to 0.5 eV, to between −12.78 and −12.89 eV. The shifts between arrays, 0.661 and 32.175 eV, stay the same in bases up to aug-cc-pVTZ. It measures embedding errors, not the ionization energy of a crystal.

## Variation 1: an array of parallel ion pairs

*Each cation in a large cubic block is paired with the anion next to it in the $+x$ direction. The block is neutral. Is it a good embedding?*

The last layer on the right contains only anions, on half of its sites, so its mean charge density is $-\tfrac12$. The last layer on the left lacks its anions and has density $+\tfrac12$. Seen from the centre, a surface element $dA$ of density $\sigma$ gives a field component along the face normal of size $|\sigma|\cos\vartheta\,dA/r^2=|\sigma|\,d\Omega$. Each face of a cube fills a solid angle $4\pi/6$, and both faces push a positive charge towards $+x$:

$$E=2\cdot\frac12\cdot\frac{4\pi}{6}=\frac{2\pi}{3}=2.094 .$$

The size of the block has dropped out, so a larger block does not help. The direct sum gives 2.10, found from the potential difference between two equivalent cations on either side of the centre. With $d=2.80$ Å this is $2.10\times5.143\approx10.8$ V per spacing $d$. The cell has a dipole, and the array is unusable.

## Variation 2: octahedral cells

*Each cation carries charge $-\tfrac16$ on each of its six neighbours. The cell has no charge and, by symmetry, no dipole. Is it a good embedding?*

The moments $\sum qx^2$, $\sum qy^2$ and $\sum qz^2$ each equal $2\times(-\tfrac16)=-\tfrac13$. Being equal, they give no quadrupole field, but their sum is $\sum qr^2=-1$. There is one cell per cation, so $v=2$ and

$$\bar\phi=-\frac{2\pi}{3\cdot2}(-1)=\frac{\pi}{3}=1.0472 .$$

Direct sums over cells with centres in $|i|,|j|,|k|\le20$ give a shift of 1.0475 at cations and at anions alike. The field is right, but the potential is too high by $1.0472\times5.143=5.39$ V, however large the array.

For the chloride ion in a smaller array, with cell centres up to $4d$ from the ion along each axis, the site potential is 14.405 V, which is $5.417$ V above the Evjen value. The 3p level falls by the same 5.417 eV, to −17.780 eV. The excess over 5.39 V is a finite-size error. Inversion symmetry removes the octupole, the next moment gives a potential falling as $1/s^5$, and the missing outer cells contribute about $\int_L^\infty s^2ds/s^5\propto1/L^2$.

These cells can serve for energy differences at fixed charge. For ionization energies the constant must be subtracted, or cells with $\sum qr^2=0$ used. The remaining values are in the numerical output.

## Numbers as computed

```
Madelung constant from integral: 1.74756459
L | whole cube | its charge | Evjen cube (M, charge in e)
 1 | 2.133521 | -1 | 1.45602993
 2 | 1.516646 | +1 | 1.75176913
 3 | 1.912504 | -1 | 1.74704156
 4 | 1.619270 | +1 | 1.74772111
10 | 1.692579 | +1 | 1.74756860
20 | 1.719401 | +1 | 1.74756485
40 | 1.733309 | +1 | 1.74756461
whole cube L=10, corner formula: 1.692579
Evjen error times L^4 at L=10: 0.04009
Evjen coefficient from formula: 0.04009
R | sphere sum | charge in e | sum + Q/R
 1 | 6.0000 | -5 | 1.0000
 2 | -0.8665 | +5 | 1.6335
 3 | 5.8260 | -13 | 1.4927
 4 | -4.5087 | +25 | 1.7413
10 | -6.0350 | +77 | 1.6650
20 | -3.8674 | +113 | 1.7826
40 | -4.6834 | +257 | 1.7416
60 | -5.4731 | +433 | 1.7435
mean shell term up to R=60: 6.2792; 2 pi = 6.2832
sphere sum, R=50..60: min -16.745, max 21.951
rms error, R=20..30: raw 6.330, corrected 0.0204
rms error, R=50..60: raw 6.965, corrected 0.0093
sphere of neutral cubelets, R=20: 1.747511
octahedral-cell shift at cation: 1.04750
octahedral-cell shift at anion: 1.04750
octahedral-cell shift, formula pi/3: 1.04720
field in block of ion pairs, unit e/(4 pi eps0 d^2): 2.1005
same field, formula 2 pi/3: 2.0944
chosen spacing d: 2.80 angstrom
potential unit e/(4 pi eps0 d): 5.1427 V
ideal potential at an anion: 8.9873 V
Evjen L=4, worst error within 2d: 7.0396 mV
Evjen L=6, worst error within 2d: 0.1867 mV
Evjen L=10, worst error within 2d: 0.0210 mV
free Cl- 3p level, RHF/6-31G: -3.384 eV
Evjen cube: total charge +0.00 e, site 8.988 V
  3p -12.363 eV, change +0.000, predicted -0.000 eV
whole cube: total charge -1.00 e, site 8.327 V
  3p -11.702 eV, change +0.661, predicted +0.661 eV
whole sphere: total charge -25.00 e, site -23.187 V
  3p 19.812 eV, change +32.175, predicted +32.175 eV
octahedral cells: total charge +0.00 e, site 14.405 V
  3p -17.780 eV, change -5.417, predicted -5.417 eV
3s-3p gap in Evjen cube: 15.776 eV
```
